\section*{Averaging Transmission over Interference Phase for Two Dopants in a Wire}

\section{Which quantity to average}

Suppose the conductance of a thin transistor channel has been computed for one dopant at a time, and the spread caused by two dopants at unknown separation is wanted. One must decide whether the single-dopant results can be combined without a new calculation for every separation, and in which variable. If the wire is coherent and carries one mode, and the unknown separation spreads the interference phase evenly over a full turn, the logarithms of the transmissions may be added to obtain the mean logarithm. Adding inverse transmissions, as one adds resistors, does not in general give the mean inverse transmission. The theorem below gives both averages and the size of the discrepancy.

\section{Assumptions and statement}

Electrons of one energy move along $x$ in a single propagating mode with wave number $k$, the same in both directions since there is no magnetic field. Scattering is elastic and phase-coherent, and the bias is small enough for linear response. Dopant 1 is at $x=0$ and dopant 2 at $x=L$. Their potentials do not overlap, and evanescent modes excited at one dopant have died out at the other.

For a wave incident from the left, dopant $i$ has reflection and transmission amplitudes $r_i,t_i$, referred to its own position; primes denote incidence from the right. Current conservation makes the matrix
\begin{equation}
S_i=\begin{pmatrix} r_i & t_i'\\ t_i & r_i'\end{pmatrix}
\end{equation}
unitary. Its first column gives $|r_i|^2+|t_i|^2=1$, its first row $|r_i|^2+|t_i'|^2=1$, and its second column $|t_i'|^2+|r_i'|^2=1$. Hence $|t_i'|=|t_i|$ and $|r_i'|=|r_i|$. Each dopant therefore has one transmission probability $T_i=|t_i|^2$ and one reflection probability $R_i=1-T_i$, whichever side is illuminated. Take $0<T_i\le1$ and define
\begin{equation}
\rho_i=\frac1{T_i}-1=\frac{R_i}{T_i},\qquad r=\sqrt{R_1R_2}<1 .
\end{equation}
The symbol $r$ without a subscript is a real number. With the factor two for spin, the two-terminal resistance is $(h/2e^2)/T=(h/2e^2)(1+\rho)$. The 1 is the resistance of the clean single-mode wire between its contacts, and $\rho$ is the excess due to scattering.

\paragraph{Theorem.} Let $T$ be the transmission of the pair, and let the round-trip phase $\theta$ between the dopants be uniform on $[0,2\pi)$ at fixed $T_1,T_2$. Then
\begin{align}
\langle\ln T\rangle&=\ln T_1+\ln T_2, \label{log}\\
\left\langle\frac1T\right\rangle&=\frac{1+R_1R_2}{T_1T_2}, \label{inv}\\
\langle\rho\rangle&=\rho_1+\rho_2+2\rho_1\rho_2,\qquad \rho=\frac1T-1. \label{rho}
\end{align}
The mean inverse transmission equals $1/T_1+1/T_2$ if and only if $\rho_1\rho_2=1/2$. The mean excess $\langle\rho\rangle$ equals $\rho_1+\rho_2$ if and only if at least one dopant does not reflect.

\section{Two lemmas}

\paragraph{Lemma 1 (transmission of the pair).} With $\theta=2kL+\arg r_1'+\arg r_2$,
\begin{equation}
T=\frac{T_1T_2}{1+r^2-2r\cos\theta}. \label{pair}
\end{equation}

\emph{Proof.} Send in a wave of unit amplitude from the left and write the wave between the dopants as $ae^{ikx}+be^{-ikx}$. At $x=0$ the right-moving part consists of the transmitted incident wave and the reflected left-moving wave. At $x=L$ the left-moving part is the reflection of the right-moving one:
\begin{align}
a&=t_1+r_1'b, & be^{-ikL}&=r_2\,ae^{ikL}.
\end{align}
The second relation gives $b=r_2e^{2ikL}a$. Inserting it in the first,
\begin{equation}
a=\frac{t_1}{1-r_1'r_2e^{2ikL}} .
\end{equation}
The wave leaving dopant 2 has amplitude $t_2ae^{ikL}$ at $x=L$, and $|e^{ikL}|=1$. Since $|r_1'r_2|=\sqrt{R_1R_2}=r$, the product $r_1'r_2e^{2ikL}$ is $re^{i\theta}$, so $T=T_1T_2/|1-re^{i\theta}|^2$. Finally
\begin{equation}
|1-re^{i\theta}|^2=(1-re^{i\theta})(1-re^{-i\theta})=1+r^2-2r\cos\theta.
\end{equation}
If a reflection vanishes its argument is undefined, but then $r=0$ and $\theta$ drops out. $\square$

The denominator lies between $(1-r)^2$ and $(1+r)^2$, so $T$ ranges from $T_1T_2/(1+r)^2$ to $T_1T_2/(1-r)^2$. For equal dopants $1-r=1-R_1=T_1$, and the upper limit is 1: two equal barriers become transparent at resonance.

\paragraph{Lemma 2 (harmonics of the logarithm).} For $0\le r<1$,
\begin{equation}
\ln T=\ln(T_1T_2)+2\sum_{n=1}^{\infty}\frac{r^n}{n}\cos n\theta . \label{series}
\end{equation}

\emph{Proof.} Put $z=re^{i\theta}$. Because $|z|<1$, $\ln(1-z)=-\sum_{n\ge1}z^n/n$. Taking real parts,
\begin{equation}
\ln|1-z|^2=2\,\mathrm{Re}\ln(1-z)=-2\sum_{n=1}^\infty\frac{r^n}{n}\cos n\theta .
\end{equation}
Subtracting this from $\ln(T_1T_2)$ gives \eqref{series}. The terms are bounded by the convergent series $\sum r^n/n$ for every $\theta$, so the sum may be integrated term by term. $\square$

\section{Proof of the theorem}

Each $\cos n\theta$ with $n\ge1$ integrates to zero over a full turn. Averaging \eqref{series} therefore leaves $\ln(T_1T_2)$, which is \eqref{log}. Interference raises $\ln T$ at some phases and lowers it at others, and the two effects cancel for any strength of the dopants.

The inverse of \eqref{pair} has a single harmonic:
\begin{equation}
\frac1T=\frac{1+r^2}{T_1T_2}-\frac{2r}{T_1T_2}\cos\theta . \label{invtheta}
\end{equation}
The cosine averages to zero and $r^2=R_1R_2$, which proves \eqref{inv}. To compare with a sum, use $1/T_i=1+\rho_i$ and $R_i/T_i=\rho_i$:
\begin{align}
\left\langle\frac1T\right\rangle
&=\frac1{T_1}\frac1{T_2}+\frac{R_1}{T_1}\frac{R_2}{T_2}
=(1+\rho_1)(1+\rho_2)+\rho_1\rho_2\nonumber\\
&=1+\rho_1+\rho_2+2\rho_1\rho_2 .
\end{align}
Subtracting 1 gives \eqref{rho}. Subtracting $1/T_1+1/T_2=2+\rho_1+\rho_2$ instead gives
\begin{equation}
\left\langle\frac1T\right\rangle-\frac1{T_1}-\frac1{T_2}=2\rho_1\rho_2-1 , \label{diff}
\end{equation}
which vanishes only for $\rho_1\rho_2=1/2$. The cross term in \eqref{rho} vanishes only if $\rho_1=0$ or $\rho_2=0$. $\square$

\paragraph{Remark 1 (an accidental equality).} The $-1$ in \eqref{diff} arises because $1/T_1+1/T_2$ counts the clean-wire resistance twice. It can cancel the cross term: for $\rho_1=\rho_2=1/\sqrt2$, or $T_1=T_2=0.5858$, both sides of the comparison equal $3.414$. This is no law of addition, since it fails as soon as either dopant is changed alone. The excess $\rho$ has the contact term removed and is the fair quantity to test for additivity.

\section{Mean transmission, spread and longer chains}

\paragraph{Proposition 1.} Under the same average,
\begin{equation}
\langle T\rangle=\frac{T_1T_2}{1-R_1R_2},\qquad
\frac1{\langle T\rangle}-1=\rho_1+\rho_2 . \label{ohm}
\end{equation}

\emph{Proof.} Expand both factors of $1/|1-z|^2$ in geometric series:
\begin{equation}
\frac1{|1-z|^2}=\sum_{m,n\ge0}r^{m+n}e^{i(m-n)\theta}.
\end{equation}
The average keeps $m=n$ and equals $\sum_n r^{2n}=1/(1-r^2)$. This gives the first formula. Next, $1-R_1R_2=1-(1-T_1)(1-T_2)=T_1+T_2-T_1T_2$, so $1/\langle T\rangle=1/T_2+1/T_1-1$. Subtracting 1 gives the second. $\square$

For two dopants, Ohmic addition thus holds for the inverse of the mean transmission, not for the mean of the inverse. It does not extend to longer coherent chains. Averaging over the phase of a third dopant gives $T_{12}/(1+\rho_3T_{12})$, where $T_{12}$ is the transmission of the first pair. This is a concave function of $T_{12}$, so with three reflecting dopants the mean transmission falls below the Ohmic value. The logarithm is concave, so $\langle\ln X\rangle\le\ln\langle X\rangle$ for any positive $X$. Taking first $X=1/T$ and then $X=T$ gives
\begin{equation}
\frac1{\langle 1/T\rangle}\le e^{\langle\ln T\rangle}\le\langle T\rangle . \label{order}
\end{equation}

\paragraph{Proposition 2.} The variance of the logarithm is
\begin{equation}
\mathrm{Var}(\ln T)=2\sum_{n=1}^\infty\frac{(R_1R_2)^n}{n^2}=2\,\mathrm{Li}_2(R_1R_2),
\end{equation}
where $\mathrm{Li}_2(x)=\sum_{n\ge1}x^n/n^2$.

\emph{Proof.} Square the sum in \eqref{series}. Products of different harmonics average to zero and $\langle\cos^2n\theta\rangle=1/2$, so the average is $4\sum_n(r^{2n}/n^2)/2$. $\square$

\paragraph{Remark 2 (weak and strong dopants).} For $\rho_i\ll1$ the cross term in \eqref{rho} is of second order, and $-\ln T_i=\ln(1+\rho_i)\approx\rho_i$. To first order all the averages then say that the excess resistances add. For two equal, strong dopants with $T_1=T_2=\tau\ll1$ they separate widely:
\begin{equation}
\left\langle\frac1T\right\rangle\approx\frac2{\tau^2},\qquad
e^{\langle\ln T\rangle}=\tau^2,\qquad
\langle T\rangle=\frac{\tau}{2-\tau}\approx\frac\tau2 .
\end{equation}
The large mean transmission comes from resonances. Near $\theta=0$, with $r=1-\tau$, the denominator of \eqref{pair} is $(1-r)^2+2r(1-\cos\theta)\approx\tau^2+\theta^2$, so $T\approx\tau^2/(\tau^2+\theta^2)$. The interval $|\theta|<\tau$, a fraction $\tau/\pi$ of all phases, contributes
\begin{equation}
\frac1{2\pi}\int_{-\tau}^{\tau}\frac{\tau^2\,d\theta}{\tau^2+\theta^2}
=\frac{\tau}{2\pi}\cdot\frac\pi2=\frac\tau4 ,
\end{equation}
half of the mean. A small sample of dopant separations can easily miss these phases and underestimate $\langle T\rangle$.

\paragraph{Remark 3 (more dopants).} Equation \eqref{rho} can be written as a product, $1+2\langle\rho\rangle=(1+2\rho_1)(1+2\rho_2)$. Treat the first pair as one scatterer and add a third dopant whose round-trip phase is uniform for every fixed arrangement of the pair. Averaging first over the new phase and then over the old one adds $\ln T_3$ to the mean logarithm and multiplies $1+2\langle\rho\rangle$ by $1+2\rho_3$. Repeating this for $N$ equal dopants gives
\begin{equation}
e^{-\langle\ln T\rangle}=(1+\rho_1)^N,\qquad
\left\langle\frac1T\right\rangle=\frac{1+(1+2\rho_1)^N}{2}.
\end{equation}
Both grow exponentially with $N$, the mean inverse at the faster rate.

\section{When the phase is uniform}

\paragraph{Proposition 3.} Let $L$ be uniform on a window of length $W$ at fixed $k$, $T_1$, $T_2$ and reflection phases. If $W$ is a whole number of half wavelengths, \eqref{log} and \eqref{inv} hold exactly. Otherwise the absolute errors satisfy
\begin{align}
|\delta\langle\ln T\rangle|&\le\frac{2\,\mathrm{Li}_2(r)}{kW}, &
|\delta\langle1/T\rangle|&\le\frac{2r}{T_1T_2\,kW}. \label{bounds}
\end{align}

\emph{Proof.} Let $\theta_c$ be the phase at the centre of the window. Since $\theta$ changes by $2kW$ across it,
\begin{equation}
\langle\cos n\theta\rangle_W=\frac{\sin n(\theta_c+kW)-\sin n(\theta_c-kW)}{2nkW}
=\cos(n\theta_c)\,\frac{\sin nkW}{nkW}.
\end{equation}
For $kW=m\pi$, that is $W=m\lambda/2$ with $\lambda=2\pi/k$, this vanishes for every $n\ge1$. In general its magnitude is at most $1/(nkW)$. Inserting this in \eqref{series} gives $2\sum_n r^n/(n^2kW)$, and inserting it with $n=1$ in \eqref{invtheta} gives the second bound. $\square$

\paragraph{Remark 4 (dopants of random strength).} Dopants at different distances from the axis have different $T_i$. If $\theta$ is uniform for every fixed pair $(T_1,T_2)$, a further average gives $\langle\ln T\rangle=\langle\ln T_1\rangle+\langle\ln T_2\rangle$. For $\rho$ the cross term becomes $2\langle\rho_1\rho_2\rangle$, which factorises if the two strengths are independent.

\section{Example: two acceptors in an InP nanowire}

Consider an n-channel InP wire of square section, side 10 nm, with hard walls. Rough typical values are used for the effective mass ($0.08\,m_e$), the relative permittivity (12.5) and the gate screening length $\ell$ (5 nm). The Fermi wavelength is set to 25 nm, so $k=2\pi/25=0.2513$ nm$^{-1}$ and the Fermi energy is 30 meV above the lowest subband edge. The next subband begins 141 meV above that edge.

Two ionised acceptors repel the electrons, one on the axis and one 2.5 nm off it. The potential along the wire is the screened Coulomb energy averaged over the lowest transverse mode $\chi$:
\begin{equation}
V(x)=\frac{e^2}{4\pi\epsilon_0\epsilon_r}\int|\chi(y,z)|^2\,\frac{e^{-s/\ell}}{s}\,dy\,dz ,
\end{equation}
where $s$ is the distance to the dopant. The peaks are 56 and 36 meV, both above the Fermi energy, so the electron tunnels through each. Solving the one-dimensional Schr\"odinger equation for each dopant alone gives
\begin{align}
T_1&=0.6091, & \rho_1&=0.6417, & T_2&=0.8255, & \rho_2&=0.2113,
\end{align}
and $r=0.2611$. The complete wire with both dopants was then solved for 125 separations in steps of 0.1 nm from 51.0 nm. They cover 12.5 nm, one half wavelength, and so sample $\theta$ evenly over a full turn. Here and in the single-dopant solutions each potential is cut off 25 nm from its dopant, so that the two do not overlap, and the equation is discretised in steps of 0.1 nm. These solutions do not use \eqref{pair}, so their averages test the theorem.

For the logarithm the theorem predicts $-0.49572-0.19172=-0.68744$, and the complete solutions average to $-0.68744$. The digits test the identity; the material parameters do not warrant them, and they depend on the cutoff and the step. With the tails kept and no lattice, both sides become $-0.6878$ and still agree to about $10^{-5}$, and the mean inverse below becomes 2.125. For the inverse it predicts
\begin{equation}
1+0.6417+0.2113+2(0.6417)(0.2113)=1+0.8530+0.2712=2.1242 ,
\end{equation}
again the average found. The plain sum $1/T_1+1/T_2=2.8530$ is larger, by $1-0.2712=0.7288$. This sign does not mean that the dopants help each other; it comes from the contact term counted twice. With that term removed, the mean excess is 1.1242 against an additive value of 0.8530, which is 32\% more.

In resistance, with $h/2e^2=12.906$ k$\Omega$, the mean is $12.906\times2.1242=27.4$ k$\Omega$. The mean transmission, 0.5397, corresponds to $12.906/0.5397=23.9$ k$\Omega$, and the geometric mean, 0.5029, to 25.7 k$\Omega$, in the order required by \eqref{order}. The transmission itself runs from 0.32 to 0.92 as the separation changes. The standard deviation of $\ln T$ is 0.37, a factor $e^{0.37}\approx1.45$ in conductance, although neither dopant has changed.

For a window of 30 nm, $kW=7.54$ and the bounds \eqref{bounds} are 0.074 for $\langle\ln T\rangle$ and 0.138 for $\langle1/T\rangle$. The largest errors found on shifting the window through half a wavelength are 0.068 and 0.131. The first is about 10\% of $|\langle\ln T\rangle|$, so a window only slightly longer than the wavelength already gives a usable estimate here.

\section{Real wires and temperature}

The side of 10 nm was chosen to keep the second subband far above the Fermi energy; a thicker wire would bring it closer. The assumption that a room-temperature transistor breaks most clearly is that of one energy and full coherence. At $L=100$ nm an energy change of 1.2 meV turns the propagation phase $2kL$ by one radian. The thermal energy is 0.35 meV at 4 K but 26 meV at 300 K. Let $g$ be the thermally averaged transmission at fixed Fermi energy, within the lowest subband and still without inelastic scattering, normalised so that $g=1$ for the clean wire at the same temperature. For separations from 50 to 150 nm, the defect $\langle\ln g_{12}\rangle-\ln g_1-\ln g_2$ is 0.001 at 1 K, 0.017 at 4 K and 0.19 at 300 K. At 300 K the typical conductance of the pair, relative to that of the clean wire, thus exceeds the product rule by a factor $e^{0.19}\approx1.2$. If $T_1$ and $T_2$ kept their values at the Fermi energy, averaging over the phase could give at most about $\ln(0.5397/0.5029)=0.07$, because the mean of a logarithm does not exceed the logarithm of the mean. The rest therefore comes from the change of $T_1$ and $T_2$ with energy. In addition, a rough bulk mobility of 5000 cm$^2$/Vs implies a mean free path of 83 nm at 300 K, comparable with the separations, so coherence between the dopants is itself doubtful there. For this wire, adding logarithms is a low-temperature rule, for biases well below the millivolt scale.

Several other simplifications change $T_1$ and $T_2$ but not the theorem. Taken one at a time, virtual mixing with the higher subbands raises $T_2$ from 0.83 to 0.85 and $T_1$ from 0.61 to 0.63, and a nonparabolic mass, 19\% heavier, lowers $T_1$ from 0.61 to 0.58 at fixed Fermi energy; at fixed Fermi wavelength $T_1$ falls further, to 0.47. Of these three changes, taken at fixed Fermi energy, that of the screening length matters most: $T_1$ is 0.77 for 3 nm and 0.47 for 8 nm. With $T_2$ held fixed, the cross term $2\rho_1\rho_2$ then runs from about 0.12 to 0.48. Since $T_2$ changes as well, to 0.91 and 0.73, the full range is about 0.06 to 0.85. Image charges in the surrounding oxide are left out. An oxide of lower permittivity than InP strengthens the repulsion and can lower $T_1$ and $T_2$ substantially, so the values here illustrate the theorem and do not predict a particular device. Interactions among the electrons of the wire are also left out, and they are not negligible here. With the same screened interaction, the electrons would screen a long-wavelength potential by a further factor of roughly 1.5. The charging energy of a 100 nm segment between the dopants is of order 2 meV, above the thermal energy at 4 K. The theorem is a single-particle result: where charging or inelastic scattering matters its assumptions no longer hold, and low temperature alone does not secure them.

\section*{Calculated quantities}
\begin{verbatim}
InP mass 0.08 m_e, permittivity 12.5, gap 1.34 eV (rough)
wire side 10.0 nm, screening length 5.0 nm
dopant 2 off axis by 2.5 nm
Fermi wavelength 25.0 nm, k = 0.2513 1/nm
Fermi energy above subband bottom = 30.08 meV
gap to second subband = 141.0 meV
potential peak, dopant 1 = 55.8 meV
potential peak, dopant 2 = 35.6 meV
T1 = 0.6091, T2 = 0.8255
R1 = 0.3909, R2 = 0.1745, r = 0.2611
rho1 = 0.6417, rho2 = 0.2113
spacings solved: 125, from 51.0 nm in steps of 0.1 nm
T lowest, highest (formula) = 0.3162, 0.9211
T lowest, highest (solved) = 0.3162, 0.9210
ln T1 = -0.49572, ln T2 = -0.19172
ln T1 + ln T2 = -0.68744
mean ln T (solved) = -0.68744
standard deviation of ln T = 0.3725
geometric mean of T = 0.5029
1/T1 = 1.6417, 1/T2 = 1.2113, sum = 2.8530
mean 1/T (solved) = 2.1242
mean 1/T minus sum = -0.7288
rho1 + rho2 = 0.8530, mean rho = 1.1242
extra term 2 rho1 rho2 = 0.2712
mean T = 0.5397, 1/(mean T) - 1 = 0.8530
h/(2e^2) = 12.9064 kOhm
mean two-terminal resistance = 27.42 kOhm
resistance from mean T = 23.92 kOhm
accidental case: T1 = T2 = 0.5858, mean 1/T = 3.4142
30 nm window, ln T: error 0.0682, bound 0.0744
30 nm window, 1/T: error 0.1310, bound 0.1377
log-additivity defect at 1 K = 0.0013
log-additivity defect at 4 K = 0.0166
log-additivity defect at 300 K = 0.1929
energy for 1 rad at 100 nm spacing = 1.20 meV
thermal energy at 4 K = 0.345 meV, 300 K = 25.85 meV
bulk mobility at 300 K = 5000 cm2/Vs (rough)
mean free path at 300 K = 83 nm
second-subband edge occupation, 300 K = 0.0135
evanescent decay length = 2.07 nm
T2 with virtual subband mixing = 0.8548
nonparabolic mass factor = 1.185
T1, T2 with that mass = 0.5760, 0.8139
T1 for screening 3 nm, 8 nm = 0.7722, 0.4707
\end{verbatim}
